# Why steam grows thick silicon oxide faster than dry oxygen: a program that tests the result

```python
"""
Result under test: thick-oxide growth is governed by B = 2 D Cs / N.
Steam beats dry O2 because its product D*Cs/N is larger, although D is smaller.
B: parabolic constant; D: effective diffusivity; Cs: surface solubility;
N: oxidant molecules consumed per volume of oxide; A = 2 D / k;
k: interface reaction velocity; x: oxide thickness; t: time.
Bound water: total w = c + a*sqrt(c), where only molecular water c moves.
Lengths are in nm and times in h unless a name states another unit.
Material inputs are rough typical values for silicon near 1273 K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

temperature = 1273.0
pressure_torr = 760.0
density_g_cm3 = 2.2
molar_mass_g = 28.085 + 2 * 15.999
n_oxide = density_g_cm3 / molar_mass_g * const.N_A

# Unknowns: oxidant molecules and H2 molecules per SiO2 formed.
water_needed, hydrogen_made = np.linalg.solve(
    np.array([[1.0, 0.0], [2.0, -2.0]]), np.array([2.0, 0.0]))
oxygen_needed = 2.0 / 2.0

gases = {
    "dry": dict(B=1.2e4, A=170.0, Cs=5e16, N=oxygen_needed * n_oxide),
    "steam": dict(B=2.9e5, A=230.0, Cs=3e19, N=water_needed * n_oxide),
}
for gas in gases.values():
    gas["s"] = gas["Cs"] / gas["N"]
    gas["D"] = gas["B"] / (2 * gas["s"])
    gas["k"] = 2 * gas["D"] / gas["A"]
dry, steam = gases["dry"], gases["steam"]
x_start, x_target = 25.0, 1000.0


def growth_time(gas, x_end, x_begin=x_start):
    return (x_end**2 - x_begin**2 + gas["A"] * (x_end - x_begin)) / gas["B"]


def thickness(gas, time):
    total = x_start**2 + gas["A"] * x_start + gas["B"] * time
    return -gas["A"] / 2 + np.sqrt(gas["A"]**2 / 4 + total)


def transient_thickness(D, k, s, duration, cells=30):
    """Full diffusion equation on a grid stretched with the oxide."""
    h = 1.0 / cells
    u = np.linspace(h, 1.0, cells)

    def rates(_, y):
        c, x = y[:-1], y[-1]
        speed = k * s * c[-1]
        edge_slope = -x * (k + speed) * c[-1] / D
        ghost = c[-2] + 2 * h * edge_slope
        full = np.concatenate(([1.0], c, [ghost]))
        slope = (full[2:] - full[:-2]) / (2 * h)
        curvature = (full[2:] - 2 * full[1:-1] + full[:-2]) / h**2
        return np.append(D * curvature / x**2 + u * speed * slope / x, speed)

    start = np.append(np.ones(cells), x_start)
    run = solve_ivp(rates, (0, duration), start, method="BDF",
                    rtol=1e-6, atol=1e-8)
    assert run.success
    return run.y[-1, -1]


# The transient calculation keeps storage, which the growth law drops.
for gas in gases.values():
    gas["time"] = growth_time(gas, x_target)
    gas["x_numeric"] = transient_thickness(
        gas["D"], gas["k"], gas["s"], gas["time"])
    assert abs(gas["x_numeric"] / x_target - 1) < 1e-3

# Remove only water's solubility advantage.
low_s = dry["Cs"] / steam["N"]
x_low_solubility = transient_thickness(
    steam["D"], steam["k"], low_s, steam["time"])
x_dry_same_time = transient_thickness(
    dry["D"], dry["k"], dry["s"], steam["time"])
assert steam["D"] < dry["D"]
assert x_low_solubility < x_dry_same_time < steam["x_numeric"]


def similarity_b(c_surface, binding):
    """Return B/(2 D_mobile); concentrations are divided by N."""
    def surface_value(b):
        def rates(u, y):
            c = max(y[0], 0.0)
            total = c + binding * np.sqrt(c)
            return [-b * (y[1] + u * total), -total]
        run = solve_ivp(rates, (1.0, 0.0), [0.0, 1.0],
                        rtol=1e-9, atol=1e-14)
        assert run.success
        return run.y[0, -1]
    return brentq(lambda b: surface_value(b) - c_surface,
                  0.5 * c_surface, 1.5 * c_surface, rtol=1e-10)


# Exact moving-boundary solution without binding or interface resistance.
lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z*z) * erf(z)
             - steam["s"], 1e-8, 1.0, xtol=1e-14)
b_exact = 2 * lam**2
b_free = similarity_b(steam["s"], 0.0)
assert abs(b_free / b_exact - 1) < 1e-6
storage_change = b_exact / steam["s"] - 1
assert abs(storage_change / (-steam["s"] / 3) - 1) < 0.01

# Illustration: mobile water is assigned the diffusivity of O2.
mobile_fraction = steam["D"] / dry["D"]
c_mobile = mobile_fraction * steam["s"]
binding = (steam["s"] - c_mobile) / np.sqrt(c_mobile)
b_unbound = similarity_b(c_mobile, 0.0)
b_bound = similarity_b(c_mobile, binding)
binding_change = b_bound / b_unbound - 1
D_eff_numeric = dry["D"] * b_bound / steam["s"]
assert abs(binding_change) < 1e-3
assert abs(D_eff_numeric / steam["D"] - 1) < 1e-3

half_mobile = c_mobile / 2
half_total = half_mobile + binding * np.sqrt(half_mobile)
half_B_ratio = similarity_b(half_mobile, binding) / b_bound
half_solubility_ratio = half_total / steam["s"]
assert abs(half_B_ratio - 0.5) < 1e-3
assert abs(half_B_ratio - half_solubility_ratio) > 0.1

# Sizes of omitted effects, from stated rough assumptions.
initial_dry_time = growth_time(dry, x_start, 0.0)
gas_diffusivity_cm2_s, boundary_layer_cm = 2.0, 1.0
gas_density_cm3 = (pressure_torr * const.torr /
                   (const.k * temperature) * 1e-6)
gas_flux_limit = gas_diffusivity_cm2_s * gas_density_cm3 / boundary_layer_cm
speed_cm_s = steam["B"] / (2*x_start + steam["A"]) * 1e-7 / 3600
gas_flux_share = speed_cm_s * steam["N"] / gas_flux_limit
trace_fraction = 0.01
trace_change = trace_fraction * (steam["B"] / dry["B"] - 1)
kT_eV = const.k * temperature / const.e
activation_eV = {"dry": 1.2, "steam": 0.8}
temperature_error = 10.0
temp_change = {name: np.exp(energy * const.e / const.k *
               (1/temperature - 1/(temperature + temperature_error))) - 1
               for name, energy in activation_eV.items()}
stress_GPa, activation_volume_nm3 = 0.1, 0.03
stress_exponent = (stress_GPa * 1e9 * activation_volume_nm3 * 1e-27 /
                   (const.k * temperature))
stress_change = np.exp(-stress_exponent) - 1
reversal_GPa = stress_GPa * np.log(steam["B"] / dry["B"]) / stress_exponent


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Pressure", pressure_torr, "Torr")
show("Oxide density, rough input", density_g_cm3, "g/cm3")
show("SiO2 formula units", n_oxide, "per cm3")
show("Water molecules per SiO2", water_needed)
show("H2 molecules made per SiO2", hydrogen_made)
for name, gas in gases.items():
    show(name + " B, rough input", gas["B"], "nm2/h")
    show(name + " A, rough input", gas["A"], "nm")
    show(name + " solubility, rough input", gas["Cs"], "per cm3")
    show(name + " N", gas["N"], "per cm3")
    show(name + " inferred D", gas["D"], "nm2/h", 3)
    show(name + " inferred D converted", gas["D"]*1e-14/3600, "cm2/s", 3)
    show(name + " time from 25 to 1000 nm", gas["time"], "h")
    show(name + " transient thickness at that time", gas["x_numeric"], "nm", 7)
    show(name + " thickness after 4 h", thickness(gas, 4.0), "nm")
    show(name + " interface resistance share at 1000 nm",
         100*gas["A"]/(gas["A"]+2*x_target), "%", 3)
show("Solubility ratio, steam/dry", steam["Cs"]/dry["Cs"])
show("Diffusivity ratio, dry/steam", dry["D"]/steam["D"])
show("B ratio, steam/dry", steam["B"]/dry["B"])
show("Time ratio, dry/steam", dry["time"]/steam["time"])
show("Steam B with O2 solubility", 2*steam["D"]*low_s, "nm2/h")
show("Steam film with O2 solubility, same steam time", x_low_solubility, "nm")
show("Dry film at same steam time", x_dry_same_time, "nm")
show("Storage correction to steam B", 100*storage_change, "%", 3)
show("Mobile water fraction if D_mobile = D_O2", 100*mobile_fraction, "%", 3)
show("Mobile water in that case", c_mobile*steam["N"], "per cm3", 3)
show("Mobile water/O2 concentration ratio", c_mobile*steam["N"]/dry["Cs"])
show("Binding change in B at fixed mobile water", 100*binding_change, "%", 3)
show("Half-pressure B ratio", half_B_ratio)
show("Half-pressure total solubility ratio", half_solubility_ratio)
show("Dry time equivalent of initial 25 nm", initial_dry_time, "h", 3)
show("Steam flux/gas supply limit at 25 nm", gas_flux_share, "", 2)
show("Dry B change from 1% steam, estimate", 100*trace_change, "%", 3)
show("Dry B change for +10 K, Ea 1.2 eV", 100*temp_change["dry"], "%", 2)
show("Steam B change for +10 K, Ea 0.8 eV", 100*temp_change["steam"], "%", 2)
show("Thermal energy", kT_eV, "eV")
show("Assumed pressure in oxide", stress_GPa, "GPa")
show("Assumed activation volume", activation_volume_nm3, "nm3")
show("Diffusivity change from that pressure", 100*stress_change, "%", 2)
show("Pressure on steam oxide alone to equalise B", reversal_GPa, "GPa", 2)
print("done: every assertion held")
```

Printed output:

```
Temperature: 1273 K
Pressure: 760 Torr
Oxide density, rough input: 2.2 g/cm3
SiO2 formula units: 2.205e+22 per cm3
Water molecules per SiO2: 2
H2 molecules made per SiO2: 2
dry B, rough input: 1.2e+04 nm2/h
dry A, rough input: 170 nm
dry solubility, rough input: 5e+16 per cm3
dry N: 2.205e+22 per cm3
dry inferred D: 2.65e+09 nm2/h
dry inferred D converted: 7.35e-09 cm2/s
dry time from 25 to 1000 nm: 97.09 h
dry transient thickness at that time: 999.9991 nm
dry thickness after 4 h: 160.2 nm
dry interface resistance share at 1000 nm: 7.83 %
steam B, rough input: 2.9e+05 nm2/h
steam A, rough input: 230 nm
steam solubility, rough input: 3e+19 per cm3
steam N: 4.41e+22 per cm3
steam inferred D: 2.13e+08 nm2/h
steam inferred D converted: 5.92e-10 cm2/s
steam time from 25 to 1000 nm: 4.219 h
steam transient thickness at that time: 999.8771 nm
steam thickness after 4 h: 971.1 nm
steam interface resistance share at 1000 nm: 10.3 %
Solubility ratio, steam/dry: 600
Diffusivity ratio, dry/steam: 12.41
B ratio, steam/dry: 24.17
Time ratio, dry/steam: 23.01
Steam B with O2 solubility: 483.3 nm2/h
Steam film with O2 solubility, same steam time: 32.1 nm
Dry film at same steam time: 165.5 nm
Storage correction to steam B: -0.0227 %
Mobile water fraction if D_mobile = D_O2: 8.06 %
Mobile water in that case: 2.42e+18 per cm3
Mobile water/O2 concentration ratio: 48.33
Binding change in B at fixed mobile water: -0.0333 %
Half-pressure B ratio: 0.5001
Half-pressure total solubility ratio: 0.6904
Dry time equivalent of initial 25 nm: 0.406 h
Steam flux/gas supply limit at 25 nm: 0.00011
Dry B change from 1% steam, estimate: 23.2 %
Dry B change for +10 K, Ea 1.2 eV: 8.9 %
Steam B change for +10 K, Ea 0.8 eV: 5.8 %
Thermal energy: 0.1097 eV
Assumed pressure in oxide: 0.1 GPa
Assumed activation volume: 0.03 nm3
Diffusivity change from that pressure: -16 %
Pressure on steam oxide alone to equalise B: 1.9 GPa
done: every assertion held
```
